**Edge competition in growing and etched two-dimensional crystals**

A convex crystal is treated as the common part of half-planes whose lines, at distance h from the centre, move at constant normal velocity V, positive in growth and negative in etching. If a + b is less than 180°, an edge lengthens when V is below V* = (V₁ sin b + V₂ sin a)/sin(a+b), where V₁ and V₂ are the velocities of its neighbours and a and b are the angles to their normals. The program asserts the edge-length law on irregular polygons cut out numerically, and asserts that lost edges do not return in its random growth and etching runs. It also solves a front equation on a grid without using half-planes, and asserts agreement with the half-plane distances within 3%. For the two-family crystal it asserts the takeover times, the vanishing time and the different outcomes at a speed ratio of 1.10. The output shows armchair edges vanishing after 0.448 min of growth, and zigzag edges vanishing after 4.553 min of etching. It ends with estimates for kinked edges, line tension and supply depletion, based partly on rough assumed inputs.

## Numerical check

```python
# RESULT UNDER TEST
# A convex 2D crystal whose edges move along their normals at constant velocity V
# (V > 0 growth, V < 0 etching) is the common part of the half-planes
#     x.n <= h(0) + V t .
# An edge with neighbours 1, 2 at normal angles a, b changes length at the rate
#     dL/dt = V1/sin a + V2/sin b - V (cot a + cot b),
# so for a + b < 180 deg it lengthens only if
#     V < (V1 sin b + V2 sin a)/sin(a+b): this favours
# slow edges in growth and fast-retreating edges in etching; whether they take over
# completely depends on the speed ratio and the starting shape.
# Symbols: h = distance of an edge line from the centre, c = cos 30 deg,
# "slow"/"fast" = two sixfold edge families whose normals are 30 deg apart.
# Points of the plane are complex numbers; angles are in radians.
import numpy as np
from scipy.constants import k as k_boltzmann, e as charge
from scipy.ndimage import map_coordinates

rng = np.random.default_rng(4)


def clip(angles, h):
    """Vertices of the common part of the half-planes, by successive cutting."""
    size = 20 * np.max(np.abs(h))
    z = [size * w for w in (1 + 1j, -1 + 1j, -1 - 1j, 1 - 1j)]
    for n, dist in zip(np.exp(1j * np.asarray(angles)), h):
        d = [(n.conjugate() * p).real - dist for p in z]
        out = []
        for k in range(len(z)):
            if d[k - 1] * d[k] < 0:
                out.append(z[k - 1] + (z[k] - z[k - 1]) * d[k - 1] / (d[k - 1] - d[k]))
            if d[k] <= 0:
                out.append(z[k])
        z = out
        if not z:
            break
    return np.array(z, dtype=complex)


def edge_lengths(angles, h):
    """Length of boundary lying on each line, measured on the cut polygon."""
    z = clip(angles, h)
    result = np.zeros(len(angles))
    for i, (angle, dist) in enumerate(zip(angles, h)):
        w = np.exp(-1j * angle) * z
        on_line = np.abs(w.real - dist) < 1e-9
        if on_line.sum() > 1:
            result[i] = np.ptp(w.imag[on_line])
    return result


def area(z):
    return 0.5 * np.sum((np.conj(z) * np.roll(z, -1)).imag)


def support(angles, z):
    """Distance of the touching line for each normal direction."""
    return np.array([np.max((np.exp(-1j * t) * z).real) for t in angles])


def length_rate(v, v1, v2, a, b):
    return v1 / np.sin(a) + v2 / np.sin(b) - v * (1 / np.tan(a) + 1 / np.tan(b))


def threshold(v1, v2, a, b):
    return (v1 * np.sin(b) + v2 * np.sin(a)) / np.sin(a + b)


# --- Edge-length law on irregular polygons, velocities of either sign
for trial in range(20):
    normals = 2 * np.pi * np.arange(7) / 7 + rng.uniform(-0.2, 0.2, 7)
    velocity = rng.uniform(-2, 2, 7)
    dt = 1e-4
    measured = (edge_lengths(normals, 1 + velocity * dt)
                - edge_lengths(normals, np.ones(7))) / dt
    gap_before = (normals - np.roll(normals, 1)) % (2 * np.pi)
    gap_after = (np.roll(normals, -1) - normals) % (2 * np.pi)
    formula = length_rate(velocity, np.roll(velocity, 1), np.roll(velocity, -1),
                          gap_before, gap_after)
    assert np.allclose(measured, formula, atol=1e-6)

# --- Lost edges stay lost; restarting from the actual shape changes nothing
for sign, total_time in ((1, 1.0), (-1, 0.4)):
    normals = 2 * np.pi * np.arange(24) / 24
    velocity = sign * rng.uniform(1, 2, 24)
    h = np.ones(24)
    present = np.ones(24, dtype=bool)
    for step in range(20):
        h_moved = h + velocity * total_time / 20
        now = edge_lengths(normals, h_moved) > 1e-7
        assert not np.any(now & ~present)
        present = now
        shape = clip(normals, h_moved)
        h = support(normals, shape)
    direct = area(clip(normals, 1 + velocity * total_time))
    assert abs(area(shape) / direct - 1) < 1e-8
    assert present.sum() < 24


# --- Front equation on a grid: phi_t + V(direction)|grad phi| = 0, no half-planes
def front_distances(dx, radius, sign, time):
    """Front distance along the slow (0 deg) and fast (30 deg) directions."""
    m = int(round(3 / dx))
    x = np.arange(-m, m + 1) * dx
    phi = np.minimum(np.hypot(x[:, None], x[None, :]) - radius, 0.7)
    steps = int(np.ceil(time / (0.24 * dx)))
    dt = time / steps
    alpha = 2.0  # bound on the signal speed, needed for a stable scheme
    for _ in range(steps):
        f = np.pad(phi, 1, mode="edge")
        east, west = f[2:, 1:-1], f[:-2, 1:-1]
        north, south = f[1:-1, 2:], f[1:-1, :-2]
        p2 = ((east - west) / (2 * dx)) ** 2
        q2 = ((north - south) / (2 * dx)) ** 2
        g2 = p2 + q2 + 1e-30
        cos6 = (p2 - q2) * (p2 * p2 - 14 * p2 * q2 + q2 * q2) / (g2 * g2 * g2)
        speed = 1.25 - 0.25 * cos6
        smoothing = alpha / (2 * dx) * (east + west + north + south - 4 * phi)
        phi = phi + dt * (smoothing - sign * speed * np.sqrt(g2))
    r = np.linspace(0, 2.9, 2901)
    found = []
    for t in (0, np.pi / 6):
        values = map_coordinates(phi, [m + r * np.cos(t) / dx, m + r * np.sin(t) / dx],
                                 order=1)
        k = int(np.argmax(values > 0))
        found.append(r[k - 1] - values[k - 1] * (r[k] - r[k - 1])
                     / (values[k] - values[k - 1]))
    return np.array(found)


front_report = []
for name, radius, sign, time in (("growth", 0.5, 1, 1.2), ("etching", 1.6, -1, 0.6)):
    # the grid error is first order in the spacing, so two grids are extrapolated
    grid = (2 * front_distances(0.02, radius, sign, time)
            - front_distances(0.04, radius, sign, time))
    offset = np.linspace(-1.3, 1.3, 5201)
    rule, alone = [], []
    for t in (0, np.pi / 6):
        v = 1.25 - 0.25 * np.cos(6 * (t + offset))
        rule.append(np.min((radius + sign * v * time) / np.cos(offset)))
        alone.append(radius + sign * (1.25 - 0.25 * np.cos(6 * t)) * time)
    assert np.all(np.abs(grid / np.array(rule) - 1) < 0.03), (name, grid, rule)
    front_report.append((name, grid, rule, alone))

# --- Worked example: lengths in um, times in min
c = np.cos(np.pi / 6)
thirty = np.pi / 6
twelve = thirty * np.arange(12)          # even index: zigzag, odd index: armchair


def families(slow, fast):
    return np.tile([slow, fast], 6).astype(float)


seed_radius, growth_time = 1.0, 4.0
v_slow, v_fast = 1.0, 1.5
r_slow, r_fast = 0.5, 0.75


def grown(t):
    return families(seed_radius + v_slow * t, seed_radius + v_fast * t)


H = seed_radius + v_slow * growth_time


def etched(t):
    return families(H - r_slow * t, H / c - r_fast * t)


def vanishing_time(shape_at, index, low, high):
    """Bisection for the moment when an edge leaves the cut polygon."""
    assert edge_lengths(twelve, shape_at(low))[index] > 1e-7
    assert edge_lengths(twelve, shape_at(high))[index] < 1e-7
    for _ in range(50):
        mid = (low + high) / 2
        if edge_lengths(twelve, shape_at(mid))[index] > 1e-7:
            low = mid
        else:
            high = mid
    return low


t_growth = seed_radius * (1 / c - 1) / (v_fast - v_slow / c)
t_etch = H * (1 / c**2 - 1) / (r_fast / c - r_slow)
t_end = H / (c * r_fast)
assert abs(vanishing_time(grown, 1, 0, growth_time) - t_growth) < 1e-5
assert abs(vanishing_time(etched, 0, 0, 0.95 * t_end) - t_etch) < 1e-5
assert area(clip(twelve, etched(0.999 * t_end))) > 0
assert len(clip(twelve, etched(1.001 * t_end))) == 0
assert t_etch < t_end

# --- Growth forgets an irregular seed
cloud = rng.uniform(-1, 1, 8) + 1j * rng.uniform(-1, 1, 8)
late = edge_lengths(twelve, support(twelve, cloud) + 1000 * families(v_slow, v_fast))
assert np.all(late[1::2] == 0) and np.ptp(late[::2]) < 0.01 * late[0]

# --- A fast family only 10 % faster: the outcome depends on the case
near = 1.10
both = edge_lengths(twelve, 1 + 1000 * families(1, near))
assert np.all(both > 1)                                   # growth keeps both
for t in np.linspace(0.05, 0.95, 19):                     # etched slow hexagon
    lengths = edge_lengths(twelve, families(1 - t, 1 / c - near * t))
    assert np.all(lengths[1::2] < 1e-7) and np.all(lengths[::2] > 0)
equal_start = edge_lengths(twelve, 1 - 0.8 * families(1, near))
assert np.all(equal_start[::2] < 1e-7) and np.all(equal_start[1::2] > 0)

# --- Kinked edges between the two families: rate at which they would join in
kink = np.arctan(np.sqrt(3) / 5)         # angle of lattice direction (2,1) to (1,0)
kink_etch = threshold(r_slow, r_fast, kink, thirty - kink)
kink_growth = threshold(v_slow, v_slow, kink, 2 * thirty - kink)
kinks = np.concatenate([2 * thirty * np.arange(6) + kink,
                        2 * thirty * np.arange(6) - kink])
all_normals = np.concatenate([twelve, kinks])
hexagon = clip(twelve[::2], np.full(6, H))
kink_start = support(kinks, hexagon)
for factor, expected in ((1.01, True), (0.99, False)):
    h = np.concatenate([etched(2.0), kink_start - 2.0 * factor * kink_etch])
    assert np.all((edge_lengths(all_normals, h)[12:] > 1e-7) == expected)
    h = np.concatenate([np.full(6, H + 2.0 * v_slow),
                        kink_start + 2.0 * kink_growth / factor])
    lengths = edge_lengths(np.concatenate([twelve[::2], kinks]), h)[6:]
    assert np.any(lengths > 1e-7) == expected

# --- Neglected line tension and supply depletion (rough assumed inputs)
temperature = 1300.0                                  # K
kT = k_boltzmann * temperature / charge               # eV
lattice, edge_energy, driving = 0.246, 5.0, 0.05      # nm, eV/nm, eV
atom_area = np.sqrt(3) / 4 * lattice**2               # nm^2
pushed = np.ones(12)
pushed[1] += 1e-5
perimeter_rate = (edge_lengths(twelve, pushed).sum()
                  - edge_lengths(twelve, np.ones(12)).sum()) / 1e-5
assert abs(perimeter_rate - 2 * np.tan(thirty / 2)) < 1e-6
seed_edge = edge_lengths(twelve, np.ones(12))[1] * seed_radius * 1000     # nm
shift = edge_energy * atom_area * perimeter_rate / seed_edge              # eV
speed_loss = 1 - (1 - np.exp(-(driving - shift) / kT)) / (1 - np.exp(-driving / kT))
short_edge = edge_energy * atom_area * perimeter_rate / (0.1 * kT)        # nm
diffusivity, coverage = 1e4, 1e-3                     # um^2/s, atoms per site (site = atom_area)
depletion = (v_slow / 60) * H / (diffusivity * coverage)

# --- Output
print("Front equation on a grid (model units), directions slow 0 deg, fast 30 deg")
for name, grid, rule, alone in front_report:
    print(f" {name}: grid {grid[0]:.3f}, {grid[1]:.3f}; half-planes "
          f"{rule[0]:.3f}, {rule[1]:.3f}; no competition {alone[0]:.3f}, {alone[1]:.3f}")
print(f"Threshold speed ratio 1/cos(30 deg): {1 / c:.4f}")
print(f"Growth speeds zigzag, armchair: {v_slow:.2f}, {v_fast:.2f} um/min")
print(f"Etch rates zigzag, armchair: {r_slow:.2f}, {r_fast:.2f} um/min")
print(f"Seed inner radius: {seed_radius:.2f} um; growth time: {growth_time:.2f} min")
print(f"Growth: dL/dt zigzag {length_rate(v_slow, v_fast, v_fast, thirty, thirty):.3f}, "
      f"armchair {length_rate(v_fast, v_slow, v_slow, thirty, thirty):.3f} um/min")
for t in (0, 0.2, 0.4, growth_time):
    L = edge_lengths(twelve, grown(t))
    print(f" growth t = {t:.2f} min: edge zigzag {L[0]:.3f}, armchair {L[1]:.3f} um")
print(f"Armchair edges vanish in growth at {t_growth:.3f} min")
print(f"Inner radius of zigzag hexagon before etching: {H:.3f} um")
print(f"Corner distance of that hexagon: {H / c:.3f} um")
print(f"Etching: dL/dt zigzag {length_rate(-r_slow, -r_fast, -r_fast, thirty, thirty):.3f}, "
      f"armchair {length_rate(-r_fast, -r_slow, -r_slow, thirty, thirty):.3f} um/min")
for t in (0, 2, 4, 6):
    L = edge_lengths(twelve, etched(t))
    print(f" etching t = {t:.2f} min: edge zigzag {L[0]:.3f}, armchair {L[1]:.3f} um")
print(f"Zigzag edges vanish in etching at {t_etch:.3f} min")
print(f"Inner radius of armchair hexagon then: {H / c - r_fast * t_etch:.3f} um")
print(f"Island vanishes at {t_end:.3f} min")
print(f"Ratio {near:.2f}, late growth: armchair/zigzag edge length {both[1] / both[0]:.3f}")
print(f"Ratio {near:.2f}, etched zigzag hexagon: armchair edges never appear")
print(f"Ratio {near:.2f}, etched from equal distances: only armchair edges at the end")
print(f"Temperature {temperature:.0f} K, kT = {kT:.4f} eV")
print(f"Barrier difference for ratio {v_fast / v_slow:.2f}: "
      f"{1000 * kT * np.log(v_fast / v_slow):.1f} meV")
print(f"Barrier difference for the threshold ratio: {1000 * kT * np.log(1 / c):.1f} meV")
print(f"Kinked edge, angle from zigzag: {np.degrees(kink):.2f} deg")
print(f" joins the etched shape if its rate exceeds {kink_etch:.3f} um/min")
print(f" joins the grown hexagon if its speed is below {kink_growth:.3f} um/min")
print(f"Assumed edge energy {edge_energy:.1f} eV/nm, driving force {driving:.3f} eV")
print(f"Lattice constant {lattice:.3f} nm, area per atom {atom_area:.4f} nm^2")
print(f"Line tension: energy shift at a seed edge of {seed_edge:.0f} nm: {shift:.2e} eV")
print(f" relative loss of growth speed there: {100 * speed_loss:.2f} %")
print(f" edge length where the shift is 0.1 kT: {short_edge:.1f} nm")
print(f"Assumed diffusivity {diffusivity:.0e} um^2/s, coverage {coverage:.0e} per site")
print(f"Supply drop across the island of {H:.1f} um: {100 * depletion:.2f} %")
print("done: every assertion held")
```

Output:

```
Front equation on a grid (model units), directions slow 0 deg, fast 30 deg
 growth: grid 1.707, 1.926; half-planes 1.700, 1.920; no competition 1.700, 2.300
 etching: grid 0.793, 0.700; half-planes 0.793, 0.700; no competition 1.000, 0.700
Threshold speed ratio 1/cos(30 deg): 1.1547
Growth speeds zigzag, armchair: 1.00, 1.50 um/min
Etch rates zigzag, armchair: 0.50, 0.75 um/min
Seed inner radius: 1.00 um; growth time: 4.00 min
Growth: dL/dt zigzag 2.536, armchair -1.196 um/min
 growth t = 0.00 min: edge zigzag 0.536, armchair 0.536 um
 growth t = 0.20 min: edge zigzag 1.043, armchair 0.297 um
 growth t = 0.40 min: edge zigzag 1.550, armchair 0.057 um
 growth t = 4.00 min: edge zigzag 5.774, armchair 0.000 um
Armchair edges vanish in growth at 0.448 min
Inner radius of zigzag hexagon before etching: 5.000 um
Corner distance of that hexagon: 5.774 um
Etching: dL/dt zigzag -1.268, armchair 0.598 um/min
 etching t = 0.00 min: edge zigzag 5.774, armchair 0.000 um
 etching t = 2.00 min: edge zigzag 3.238, armchair 1.196 um
 etching t = 4.00 min: edge zigzag 0.702, armchair 2.392 um
 etching t = 6.00 min: edge zigzag 0.000, armchair 1.471 um
Zigzag edges vanish in etching at 4.553 min
Inner radius of armchair hexagon then: 2.358 um
Island vanishes at 7.698 min
Ratio 1.10, late growth: armchair/zigzag edge length 0.203
Ratio 1.10, etched zigzag hexagon: armchair edges never appear
Ratio 1.10, etched from equal distances: only armchair edges at the end
Temperature 1300 K, kT = 0.1120 eV
Barrier difference for ratio 1.50: 45.4 meV
Barrier difference for the threshold ratio: 16.1 meV
Kinked edge, angle from zigzag: 19.11 deg
 joins the etched shape if its rate exceeds 0.680 um/min
 joins the grown hexagon if its speed is below 1.134 um/min
Assumed edge energy 5.0 eV/nm, driving force 0.050 eV
Lattice constant 0.246 nm, area per atom 0.0262 nm^2
Line tension: energy shift at a seed edge of 536 nm: 1.31e-04 eV
 relative loss of growth speed there: 0.21 %
 edge length where the shift is 0.1 kT: 6.3 nm
Assumed diffusivity 1e+04 um^2/s, coverage 1e-03 per site
Supply drop across the island of 5.0 um: 0.83 %
done: every assertion held
```
